# Point groups and in-plane optical anisotropy of zinc-blende interfaces and wells

## Problem

Two zinc-blende crystals AC and BC share the anion C and meet at an ideal (001) plane: abrupt, unreconstructed and coherent, with the same square in-plane net on both sides. A layer of BC with $N$ cation planes between two thick AC crystals forms a well with two such interfaces.

(a) Find the point group of one interface and that of the well. Does the parity of $N$ matter? What changes if the anions differ too?

(b) What does each group allow for the linear optical response at normal incidence?

(c) Let $I_{110}$ and $I_{1\bar10}$ be the strengths of the transition from the first heavy-hole level (hh1) to the first electron level (e1), for light polarized along $[110]$ and $[1\bar10]$. Find
$$\rho=\frac{I_{110}-I_{1\bar10}}{I_{110}+I_{1\bar10}}$$
when one interface mixes the holes, when both do, and when the balance is disturbed.

For (c), take zero in-plane wavevector and the hole Hamiltonian of the $J=3/2$ states, with hole energy counted positive into the valence band. The interfaces at $z_i=\mp L/2$ add
$$W=\frac{\hbar^2t}{m_0a\sqrt3}\,\{J_xJ_y\}\,S(z),\qquad S(z)=\sum_i s_i\,\delta(z-z_i),$$
where $\{J_xJ_y\}=(J_xJ_y+J_yJ_x)/2$, $x\parallel[100]$ and $y\parallel[010]$. The lower interface has $s=+1$, which fixes the sign convention for $t$; the upper sign is to be found.

The data are round values in the rough regime of GaAs between AlAs barriers: $a=0.56$ nm, $L=7$ nm, $t=0.5$, barriers $V_e=1$ eV and $V=0.5$ eV for electrons and holes, and masses $m_e=0.067$, $m_h=0.333$, $m_l=0.0909$ in units of $m_0$. The hole masses follow from $m_h=1/(\gamma_1-2\gamma_2)$ and $m_l=1/(\gamma_1+2\gamma_2)$ with $\gamma_1=7$, $\gamma_2=2$. Each mass is the same in well and barrier. A monolayer is $a/2$ thick, so $N=7/0.28=25$.

## First estimate by scaling

An interface mixes a little light hole into the heavy hole. The mixing amplitude is a coupling divided by a level splitting. The coupling has the scale
$$U=\frac{\hbar^2t}{2m_0a}=0.0340\ \text{eV nm}$$
times the product of the two envelopes at the interface.

In a deep well the levels scale as $E\simeq\beta\pi^2/(mL^2)$, where $\beta=\hbar^2/2m_0=Ua/t=0.0381$ eV nm$^2$. This gives $E_h\simeq0.023$ eV and $E_l\simeq0.084$ eV. The envelope has amplitude about $\sqrt{2/L}$ at the centre. At a wall of height $V$ it is reduced by about $\sqrt{E/V}$, a factor derived in the comparison below. The mixing amplitude is then
$$|\lambda|\sim U\,\frac2L\,\frac{\sqrt{E_hE_l}}{V}\,\frac1{E_l-E_h}
=\frac{2U}{LV}\,\frac{\sqrt{m_hm_l}}{m_h-m_l}.$$
The last form follows from $E\propto1/m$. Numerically,
$$|\lambda|\sim\frac{2(0.0340)}{7(0.5)}\times0.718=0.0140 .$$

The in-plane dipole of the light hole is $1/\sqrt3$ of that of the heavy hole. If the two amplitudes interfere with opposite signs for the two polarizations, the strengths are proportional to $(1\pm|\lambda|/\sqrt3)^2$, and
$$|\rho|\sim\frac{2|\lambda|}{\sqrt3}\approx1.6\,\%$$
per interface. Scaling does not tell whether two interfaces give 3.2 %, zero or something between. That depends on their relative sign, which symmetry must supply.

## Solution

### The point groups

Measure lengths in units of $a/4$ and put a cation at the origin. Cations occupy planes of even $z=n$, anions those of odd $n$. The in-plane net is generated by $(2,2)$ and $(2,-2)$. Modulo this net, the atoms of plane $n$ lie at
$$\mathbf r_0=(0,0),\quad \mathbf r_1=(1,1),\quad \mathbf r_2=(2,0),\quad \mathbf r_3=(1,-1),$$
and the sequence repeats after four planes. Bonds from an even plane up to the next one run along $\pm(1,1)$; bonds from an odd plane up run along $\pm(1,-1)$. The two bonds above an atom are therefore turned by $90^\circ$ from the two below.

A symmetry operation must preserve the interface normal and the square net. That leaves eight in-plane operations, each with $z$ kept or reversed: 16 candidates, which may be combined with translations.

Suppose first that $z$ keeps its direction. A shift along $z$ would move the interface, so each plane must go into itself, and so must the bond direction between neighbouring planes. The two quarter turns exchange $[110]$ with $[1\bar10]$, and so do the mirrors $x\to-x$ and $y\to-y$. These four fail, with any in-plane translation, because a translation does not turn a bond. The other four are
$$E,\qquad C_2:(x,y)\to(-x,-y),\qquad (x,y)\to(y,x),\qquad (x,y)\to(-y,-x).$$
They do succeed. For $C_2$, each $2\mathbf r_n$ is a net vector, so $-\mathbf r_n\equiv\mathbf r_n$. The exchange $x\leftrightarrow y$ leaves $\mathbf r_0$ and $\mathbf r_1$ fixed, sends $(2,0)$ to $(0,2)=(2,0)-(2,-2)$, and sends $\mathbf r_3$ to $-\mathbf r_3\equiv\mathbf r_3$. The last operation is the product of these two.

Suppose next that $z$ is reversed. The crystal far below goes to the region far above, so AC would have to coincide with BC. All eight such operations fail. One interface thus has the group $C_{2v}$, with its twofold axis along $[001]$ and mirror planes $(110)$ and $(1\bar10)$.

For the well, let the bounding anion planes be $n=1$ and $n=2N+1$, with B on the even planes between them. The central plane is $n_0=N+1$: a cation plane for odd $N$, an anion plane for even $N$. Take the origin at an atom of this plane and consider
$$S_4:(x,y,z)\to(y,-x,-z).$$
If the central atom is a cation, the planes at height $m$ have the positions $\mathbf r_m$ listed above, and
$$(1,1)\to(1,-1)=\mathbf r_{-1},\qquad (2,0)\to(0,-2)\equiv\mathbf r_{-2},\qquad (1,-1)\to(-1,-1)\equiv\mathbf r_{-3}.$$
Each atom lands on an atomic site in the opposite plane. If the central atom is an anion, $(1,1)$ and $(1,-1)$ exchange roles and the same result follows. The species agree if
$$s(n_0+m)=s(n_0-m)\quad\text{for every }m,$$
where $s(n)$ is the species on plane $n$. The common-anion well satisfies this for either parity of $N$.

The four operations of $C_{2v}$ remain, and their products with $S_4$ supply four that reverse $z$: $S_4$, $S_4^{-1}$ and twofold rotations about $[100]$ and $[010]$. There are no others, since multiplying any $z$-reversing symmetry by $S_4$ gives a $z$-keeping one, of which there are four. The group of eight is $D_{2d}$. A direct search over atomic positions gives 4 operations for the interface and 8 for wells with $N=1,2,3,4$ and 25.

A common anion is sufficient but not necessary. In a well of BD between AC crystals, suppose that the lower interface has C–B bonds and the upper one D–A bonds. The B planes and the D planes then have different centres, the condition on $s$ fails, and the group is $C_{2v}$. If both interfaces have C–B bonds, the centres coincide and the group is $D_{2d}$. The search confirms both cases for $N=4$.

### What the groups allow

Let $\chi$ be the in-plane susceptibility tensor in the long-wavelength limit, symmetric in the absence of a magnetic field. A symmetry with in-plane matrix $R$ requires $\chi=R\chi R^T$. The exchange $x\leftrightarrow y$ gives $\chi_{xx}=\chi_{yy}$ but leaves $\chi_{xy}$ free. For the unit vectors $(1,\pm1)/\sqrt2$ the response is
$$\chi_{110}=\chi_{xx}+\chi_{xy},\qquad \chi_{1\bar10}=\chi_{xx}-\chi_{xy}.$$
An interface with $C_{2v}$ may therefore be optically anisotropic, with principal axes along the two bond directions.

For $S_4$ the in-plane matrix has rows $(0,1)$ and $(-1,0)$, so the $xy$ element of $R\chi R^T$ is $-\chi_{yx}=-\chi_{xy}$. Hence $\chi_{xy}=-\chi_{xy}=0$ in $D_{2d}$. The response along $z$ may still differ from the in-plane response.

### The sign of the second interface

Under a quarter turn about $z$, $J_x$ and $J_y$ go into each other with one change of sign, so $\{J_xJ_y\}$ changes sign. Inversion leaves the axial vector $\mathbf J$ unchanged. Since $S_4$ is a quarter turn combined with inversion, it too reverses $\{J_xJ_y\}$, while it carries $\delta(z+L/2)$ into $\delta(z-L/2)$. Invariance of $W$ then requires $s=-1$ at the upper interface.

The bonds show the same reversal. The lower interface anion has its B neighbours along $[1\bar10]$, the upper one along $[110]$. Sum $b_xb_y$ over the four bonds of an interface anion, counting bonds to B as positive and bonds to A as negative. The result is $-4$ below and $+4$ above, in units of $(a/4)^2$.

### The optical strengths

With $J_\pm=J_x\pm iJ_y$,
$$J_+^2-J_-^2=2i(J_xJ_y+J_yJ_x),\qquad \{J_xJ_y\}=\frac{J_+^2-J_-^2}{4i}.$$
Since $J_+|{-\tfrac12}\rangle=2|\tfrac12\rangle$ and $J_+|\tfrac12\rangle=\sqrt3|\tfrac32\rangle$,
$$\langle\tfrac32|\{J_xJ_y\}|{-\tfrac12}\rangle=\frac{2\sqrt3}{4i}=-\frac{i\sqrt3}2 .$$
Multiplication by the prefactor of $W$ gives $-iUS(z)$ for this element, and $+iUS(z)$ for its conjugate. First-order perturbation theory therefore gives hh1, initially in $|\tfrac32\rangle$, an admixture of $|{-\tfrac12}\rangle$ whose overlap with e1 is $i\lambda$, with
$$\lambda=U\sum_l\frac{\langle e|l\rangle\langle l|S|h\rangle}{E_h-E_l}.$$
Here $e$ and $h$ are the envelopes of e1 and hh1, and $l$ runs over the light-hole envelopes. Let $I_h=\langle e|h\rangle$.

The Bloch functions are
$$|\tfrac32\rangle=-\frac{(X+iY)\uparrow}{\sqrt2},\qquad |{-\tfrac12}\rangle=\frac{(X-iY)\uparrow+2Z\downarrow}{\sqrt6}.$$
In-plane light does not couple to $Z$. With $e_\pm=e_x\pm ie_y$ for polarization $\mathbf e$, and apart from a common factor, the amplitude is
$$M=-\frac{I_h}{\sqrt2}e_++\frac{i\lambda}{\sqrt6}e_- .$$
Along $[110]$, $e_\pm=e^{\pm i\pi/4}$, so $e_-=-ie_+$. Along $[1\bar10]$, $e_\pm=e^{\mp i\pi/4}$, so $e_-=+ie_+$. Therefore
$$I_{110}=\left(\frac{I_h}{\sqrt2}-\frac\lambda{\sqrt6}\right)^2,\qquad
I_{1\bar10}=\left(\frac{I_h}{\sqrt2}+\frac\lambda{\sqrt6}\right)^2 .$$
The difference is $-4I_h\lambda/\sqrt{12}=-2I_h\lambda/\sqrt3$ and the sum is $I_h^2+\lambda^2/3$, so
$$\rho=-\frac2{\sqrt3}\,\frac{I_h\lambda}{I_h^2+\lambda^2/3}.$$
The time-reversed hole state has the complex-conjugate amplitude up to a sign. It gives the same strengths, and summing over the pair leaves $\rho$ unchanged.

### One interface and two

Let only the lower interface mix the holes, with the potential well unchanged. The scalar levels are $E_h=17.8$ meV and $E_l=52.7$ meV for the lowest light hole, lh1. The sum gives $\lambda=-0.01394$, and $I_h=0.9972$. To first order,
$$\rho\simeq-\frac2{\sqrt3}\,\frac{-0.01394}{0.9972}=1.61\,\% .$$
Diagonalization of the full four-component Hamiltonian gives 1.63 %; refining the grid raises this to 1.64 %. With only the upper interface active the result is $-1.63$ %, as $S_4$ requires.

With both active, $S(z)$ is odd. Consider the operation that reflects $z$ and also changes the sign of the light-hole component. It commutes with the part of the Hamiltonian without $W$, because the well is even. It commutes with $W$ as well, since the sign change compensates the oddness of $S$. The state that grows out of hh1 consequently has an even heavy-hole and an odd light-hole envelope. The e1 envelope is even, so $\lambda=0$ and $\rho=0$ at any $t$ for which this state can be followed.

The holes are still mixed: hh1 contains 0.012 % light hole by weight. That part is odd and does not contribute to this transition in the long-wavelength limit. The numerical $|\rho|$ is below $10^{-12}$ %.

## Comparison

For one interface the estimate and the solution both give 1.6 %. Such agreement is better than the estimate deserves, and its origin can be traced.

In a finite well with equal masses, an even state is $A\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside, where $k^2=mE/\beta$ and $\kappa^2=m(V-E)/\beta$. Continuity of the envelope and its slope gives $k\tan(kL/2)=\kappa$. Hence
$$\cos^2\frac{kL}2=\frac{k^2}{k^2+\kappa^2}=\frac EV,$$
which is the square of the wall factor used above. Normalization requires
$$A^2\left[\frac L2+\frac{\sin kL}{2k}+\frac{\cos^2(kL/2)}\kappa\right]=1.$$
By the matching condition $\sin kL/(2k)=\cos^2(kL/2)\,\kappa/k^2$. The last two terms then add to $\cos^2(kL/2)(\kappa^2+k^2)/(k^2\kappa)=1/\kappa$, so $A^2=2/(L+2/\kappa)$.

The finite-well levels give $\kappa_h=2.05$ nm$^{-1}$ and $\kappa_l=1.03$ nm$^{-1}$. The effective widths are 7.97 and 8.94 nm, with geometric mean 8.44 nm. The lh1 term alone, with its overlap with e1 set to one, is
$$|\lambda|\approx0.0340\times\frac2{8.44}\times\frac{\sqrt{0.0178\times0.0527}}{0.5}\times\frac1{0.0348}=0.0142 .$$
Relative to this, the scaling estimate has a coupling 1.74 times too large and a splitting 1.76 times too large. The two errors nearly cancel. The remaining light-hole states and the true overlap lower this by about 1 %, to 0.0140. The rest of the difference from the 0.0139 found above is the error of the finite grid.

For two interfaces, adding magnitudes would give about 3.2 %, whereas the answer is zero. The estimate has the right size for each contribution, but the sum is fixed by symmetry.

### When the balance is lost

To first order, $\rho$ is linear in the two interface strengths. If the upper one is 10 % weaker, one expects $0.1\times1.63=0.163$ %; the full calculation gives 0.166 %.

A field along $z$ removes the four $z$-reversing operations and reduces $D_{2d}$ to $C_{2v}$, even for equal interfaces. At $0.05$ MV/cm along $+z$ the result is $\rho=-1.14$ %, and reversing the field gives $+1.14$ %; refining the grid changes the magnitude to 1.15 %. The oddness follows from $S_4$, which reverses the field and exchanges the two polarizations. The field pushes holes towards the upper interface, whose own contribution is negative, in accord with the sign found. The opposite shift of the electron also enters, but weakly: a field acting on the holes alone gives about $-1.19$ %, and one acting on the electron alone about $+0.04$ %.

### Finite wavelength

With refractive index 3.6 and a transition wavelength of 777 nm, the phase of the light advances by $qL=0.20$ rad across the well. Take equal media on both sides. $S_4$ relates transmission of $[110]$ light from below to that of $[1\bar10]$ light from above. Reciprocity equates transmission from above and below for each polarization, and the mirrors prevent conversion between the two. Transmission thus remains isotropic at finite $q$.

No such argument equates the reflections from one side. To first order in the light–matter coupling, the resonant reflected amplitudes for the two polarizations differ by 0.054 % of their sum, in magnitude. For this transition alone the difference is one of phase. The heavy-hole part gives a real overlap $A$, and the odd light-hole part adds an imaginary term $\mp iB$ with opposite signs for the two polarizations. The reflected amplitudes are then proportional to $(A\mp iB)^2$, which have equal modulus. If other transitions contribute with different complex weights, $|r|^2$ can differ as well. Absorption for one-sided illumination, $1-|r|^2-|t_{\rm tr}|^2$ with reflected and transmitted amplitudes $r$ and $t_{\rm tr}$, then inherits that difference. A nearby surface or a substrate on one side also breaks $S_4$.

### Relation to a real well

The parameters are rough values for GaAs/AlAs, and $t$ is the least certain: the one-interface $\rho$ is nearly proportional to it. Masses in AlAs are larger than in GaAs. Making all barrier masses 1.5 times larger, with the other inputs fixed, raises the one-interface value from 1.63 to 2.38 % on the same grid, or from 1.64 to 2.40 % when the grid is refined.

The split-off band is omitted. For motion along $z$ the orbitals $X$ and $Z$ have inverse hole masses $\gamma_1-2\gamma_2$ and $\gamma_1+4\gamma_2$. The light hole is a 1:2 mixture of them by weight and the split-off state the orthogonal one, so their coupling is $(\sqrt2/3)(6\gamma_2)\beta k^2=2\sqrt2\,\gamma_2\beta k^2$. Divided by a splitting of 0.34 eV, this gives an admixture amplitude of about 0.08 in lh1. The split-off state has twice the in-plane orbital weight of the light hole, hence an in-plane dipole $\sqrt2$ times larger, so the admixture can change $\rho$ by roughly a tenth. The form of $W$ used here does not fix the coupling of the heavy hole to the split-off state at the interface. If the interface acts only by mixing the orbitals $X$ and $Y$, this coupling adds a change of similar size and the same sign, and together the two raise the one-interface $\rho$ by nearly a fifth. Excitons are omitted too. Their ideal two-dimensional binding energy, 13 meV here, is not small beside the hh1–lh1 splitting of 35 meV, so the nonzero values of $\rho$ are estimates.

Other omissions matter less. At 10 K the thermal energy is 0.86 meV, far below the splitting. The applied field is one eighth of a rough breakdown field of 0.4 MV/cm, and the smallest tunnelling exponent for thick barriers is about 120.

The zero does not depend on these parameters, but it does require the symmetry. Steps, intermixing that differs between the two interfaces, or in-plane shear can break $S_4$; equal biaxial strain does not. A random alloy has $D_{2d}$ only on average. The 10 % imbalance above gives the scale for one such defect: about 0.17 %, a tenth of the anisotropy of a single interface. The numerical output follows.

## Computed values

```
Single interface group: C2v
Single interface operations: 4
Common-anion well group, N=1,2,3,4,25: D2d
Common-anion well operations: 8
Well in normal field, group: C2v
No-common-atom well, unlike bonds: C2v
No-common-atom well, like bonds: D2d
Free in-plane tensor components, C2v: 2
Free in-plane tensor components, D2d: 1
Lower interface bond moment (B minus A): -4 (a/4)^2
Upper interface bond moment (B minus A): 4 (a/4)^2
Lattice constant: 0.56 nm
Well width: 7 nm
Well monolayers: 25
Luttinger gamma1: 7
Luttinger gamma2: 2
Electron mass: 0.067 m0
Heavy-hole normal mass: 0.3333 m0
Light-hole normal mass: 0.09091 m0
Electron barrier: 1 eV
Hole barrier: 0.5 eV
Interface strength t: 0.5
Interface coupling U: 0.03402 eV nm
e1 level: 0.07722 eV
hh1 level: 0.01782 eV
lh1 level: 0.05266 eV
lh2 level: 0.2049 eV
e1-hh1 overlap: 0.9972
First-order lambda, left interface: -0.01394
First-order rho, left interface: 1.615 %
Full rho, left interface only: 1.629 %
Full rho, right interface only: -1.629 %
Left-only rho on finer grid: 1.635 %
Symmetric well |rho| (numerical zero): 7.3e-13 %
Light-hole weight in symmetric hh1: 0.01189 %
rho, right interface 10% weaker: 0.1655 %
Normal field: 0.05 MV/cm
rho in normal field: -1.144 %
rho in reversed field: 1.144 %
Band gap input: 1.5 eV
Refractive index input: 3.6
Transition wavelength in vacuum: 777.3 nm
Light phase across well, qL: 0.2037 rad
Finite-q transmission |rho| (zero): 7.6e-13 %
Finite-q reflection-amplitude |rho|: 0.05364 %
Left-only rho, barrier masses x1.5: 2.382 %
Spin-orbit splitting input: 0.34 eV
Estimated split-off admixture amplitude: 0.07965
Relative permittivity input: 13
Two-dimensional exciton binding limit: 13.46 meV
hh1-lh1 splitting: 34.85 meV
Temperature of use: 10 K
Thermal energy: 0.8617 meV
Smallest field-tunnelling exponent: 123.2
Rough breakdown field input: 0.4 MV/cm
Applied field / breakdown field: 0.125
```
